# Pull-in height of an isolated pair of wet resist lines

## Problem

Two equal, parallel, long resist lines stand on a rigid substrate, with no other lines near them. Surfactant rinse fills the gap between them up to the top edges, and the outer sides are dry. The lines have width $W$, height $H$ and undeformed gap $d$, measured from wall to wall. The geometry is given; the material and liquid parameters are assumed values of a model system.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| Line width | $W$ | 30 nm | given |
| Undeformed gap | $d$ | 40 nm | given |
| Young's modulus of the wet resist | $E$ | 4 GPa | assumed |
| Poisson's ratio of the wet resist | $\nu$ | 0.35 | assumed |
| Surface tension of the rinse | $\gamma$ | 0.03 N/m | assumed |
| Contact angle, measured through the liquid | $\theta$ | 10° | assumed |

1. Find the height $H_p$ above which the pair has no open equilibrium, and the tip gap and capillary pressure at that height.
2. Find the stable tip gap of a pair of height 110 nm.
3. A pair of height 150 nm is to be dried with the same $W$, $d$, $E$, $\nu$ and $\theta$. Find the largest surface tension for which an open equilibrium exists.

## Result

With the plane-strain modulus $E'=E/(1-\nu^2)$, the pull-in height is

$$H_p=\left(\frac{E'W^3d^2}{24\,\gamma\cos\theta}\right)^{1/4}.$$

At this height the tip gap has shrunk to $d/2$, so each tip has moved by $d/4$. For $H<H_p$ the stable tip gap is

$$g=\frac d2\left[1+\sqrt{1-\left(\frac{H}{H_p}\right)^4}\,\right].$$

| Part | Answer |
|---|---|
| 1 | $H_p$ = 129 nm, tip gap 20 nm, capillary pressure 2.95 MPa |
| 2 | $g$ = 33.8 nm |
| 3 | $\gamma_{\max}$ = 0.0165 N/m |

**Premises.** The lines are linearly elastic, clamped at the base and slender enough for Euler–Bernoulli bending. They are long, so that they bend in plane strain and their ends play no part. Wall tilt is small. The liquid is at rest, its weight is left out, and it loads the walls by its pressure. The meniscus stays at the top edges while the lines move slowly, and liquid displaced from the gap leaves it. The angle satisfies $\theta<90^\circ$.

## Proof

### Capillary load

Let $g$ be the gap between the tips. Between nearly vertical walls the meniscus is a circular arc of radius $r$. It meets each wall at the angle $\theta$, so half its width is $r\cos\theta=g/2$. The Young–Laplace law then puts the liquid below the pressure of the surrounding gas by

$$q_c=\frac{\gamma}{r}=\frac{2\gamma\cos\theta}{g}.$$

The outer sides are at gas pressure. Each line therefore carries the uniform inward load $q_c$ per unit area over its full height. The two lines have equal stiffness and equal load, so their tips move inward by the same distance $\delta$, and

$$g=d-2\delta .$$

### Elastic response

Per unit length of line, the second moment of area is $I=W^3/12$. Let $z$ run upward from the base. Under a uniform load $q$ the inward deflection $u(z)$ obeys

$$E'I\,u''(z)=\frac{q(H-z)^2}{2},\qquad u(0)=u'(0)=0,$$

because the right side is the moment of the load above $z$. Two integrations give

$$u(z)=\frac{q\,z^2\left(z^2-4Hz+6H^2\right)}{24E'I}.$$

At the tip,

$$\delta=u(H)=\frac{qH^4}{8E'I}=\frac{3qH^4}{2E'W^3}.$$

Since $\delta=(d-g)/2$, the uniform load needed to hold the tips at gap $g$ is

$$q_e=\frac{E'W^3(d-g)}{3H^4}.$$

### Equilibrium and its loss

Equilibrium requires $q_c=q_e$, which gives

$$g(d-g)=\frac{6\gamma\cos\theta\,H^4}{E'W^3}.$$

The left side can be written as $d^2/4-(g-d/2)^2$. Its maximum is $d^2/4$, reached at $g=d/2$. A solution therefore exists if and only if

$$\frac{6\gamma\cos\theta\,H^4}{E'W^3}\le\frac{d^2}{4}.$$

Equality defines $H_p$ and gives the stated formula. In terms of $H_p$ the equilibrium condition becomes

$$g(d-g)=\frac{d^2}{4}\left(\frac{H}{H_p}\right)^4,$$

with the two roots

$$g_\pm=\frac d2\left[1\pm\sqrt{1-\left(\frac{H}{H_p}\right)^4}\,\right].$$

### Which root is stable

Consider slow, symmetric motions through the deflection shapes found above. For $g_-<g<g_+$ the product $g(d-g)$ exceeds its equilibrium value, so $q_e>q_c$ and the lines open. For $g>g_+$ or $g<g_-$ the capillary load is the larger one and the lines close. A small displacement from $g_+$ is thus reversed, while one from $g_-$ grows. The wide root is stable and the narrow root is unstable.

At $H=H_p$ the roots merge at $d/2$, and an inward displacement from there grows. For $H>H_p$ the capillary load exceeds the elastic one at every gap $0<g\le d$, so the lines close until their tips touch.

The wide root is also the one reached in drying. A flat meniscus exerts no capillary pressure, so drying starts at $g=d$. As liquid evaporates, the meniscus stays pinned at the top edges and curves until its angle has fallen from 90° to $\theta$. The cosine in the load rises from 0 to $\cos\theta$, and the wide root moves continuously from $d$ to $g_+$.

### Falling liquid level

Suppose that a pair with $H<H_p$ has reached $g_+$ and that the meniscus then sinks to a height $h<H$ at the same contact angle. The part of each line above $h$ carries no load and exerts none on the part below. The derivation therefore holds with $h$ in place of $H$ and with $g$ taken at the level $h$. Since $h<H_p$, an open equilibrium exists at every lower level.

The wide root at level $h$ is larger than at level $H$, so the pressure is lower, and it acts on a shorter part of the line. The tip deflection is then smaller than with the meniscus at the top. A pair that survives the top position survives the rest of the drying under these premises.

## Numerical solution

### Part 1: pull-in height

The plane-strain modulus is $E'=E/(1-\nu^2)$ = 4.56 GPa. The numerator and denominator of $H_p^4$ are

- $E'W^3d^2$ = 1.97 × 10⁻²⁸ N m³
- $24\gamma\cos\theta$ = 0.709 N/m

Their quotient is $H_p^4$ = 2.78 × 10⁻²⁸ m⁴. The fourth root is

$H_p$ = **129 nm**.

The tip gap at pull-in is $d/2$ = 20 nm, and each tip has moved by $d/4$ = 10 nm. Setting $g=d/2$ in the capillary load gives $q_c=4\gamma\cos\theta/d$ = 2.95 MPa.

### Part 2: a pair below the pull-in height

For $H$ = 110 nm the load ratio is $(H/H_p)^4$ = 0.527. It is below 1, so an open equilibrium exists. The two roots are

- stable: $g_+$ = **33.8 nm**
- unstable: $g_-$ = 6.25 nm

In the stable state each tip is displaced by $(d-g_+)/2$ = 3.12 nm. As a check, the two loads at this gap are

- $q_c=2\gamma\cos\theta/g_+$ = 1.75 MPa
- $q_e=E'W^3(d-g_+)/(3H^4)$ = 1.75 MPa

and they balance.

### Part 3: surface tension for a taller pair

The height 150 nm exceeds $H_p$, so this pair closes in the rinse of part 1. Solving the pull-in condition for the surface tension gives

$$\gamma_{\max}=\frac{E'W^3d^2}{24\cos\theta\,H^4}.$$

With $H$ = 150 nm, $24\cos\theta\,H^4$ = 1.20 × 10⁻²⁶ m⁴. Dividing the numerator of part 1 by this value gives

$\gamma_{\max}$ = **0.0165 N/m**.

At this value the open equilibrium is marginal. A stable one requires a lower surface tension.

## Check of the load premises

**Wall tilt.** The slope at the tip is $u'(H)=qH^3/(6E'I)=4\delta/(3H)$. At pull-in $\delta=d/4$, so the tilt angle is $\varphi\approx d/(3H_p)$, here 5.92°. Walls that lean toward each other change the cosine in the capillary pressure from $\cos\theta$ to $\cos(\theta-\varphi)$. At the calculated pull-in state this raises the pressure by 1.3 %.

**Contact-line pull.** The liquid surface also pulls each tip inward with the normal force $\gamma\sin\theta$ per unit length. A tip force $P$ per unit length deflects the line by $PH^3/(3E'I)$. With this force added and the tilt again left out, the balance reads

$$d-g=\frac{A}{g}+B,\qquad A=\frac{6\gamma\cos\theta\,H^4}{E'W^3},\qquad B=\frac{8\gamma\sin\theta\,H^3}{E'W^3}.$$

Hence $g(d-B-g)=A$, and equilibrium is lost when $d-B=2\sqrt A$. With $x=H/H_p$ this condition becomes

$$1-x^2-\frac{d\tan\theta}{3H_p}\,x^3=0.$$

Its root is $x$ = 0.9911. The normal pull of the contact line thus lowers the pull-in height of the model from 129.1 nm to 127.9 nm.